Adding Resistivities: A Variational Treatment of Two Scattering Mechanisms

A crystal carries a small steady current while its electrons are scattered by two independent mechanisms, such as phonons and impurities. Each mechanism alone would give a certain resistivity. The problem is to find how the resistivity with both present is related to the separate ones.

**Setting.** The electron charge is −e, the electric field E points along x, and there is no magnetic field until part (f). The states k of one spin form a finite set, such as a fine mesh in the Brillouin zone, and scattering conserves spin. W_kk' is the rate from k to k'. The scatterers stay in equilibrium at temperature T, so phonon drag is excluded. Bands, temperature and chemical potential μ are the same whether one mechanism acts or both. The scalar product is <a,b> = Σ_k a_k b_k, with real vectors.

**(a) Linearize the collision term and express the conductivity through the resulting operator.**

Write the disturbed occupation as

f_k = f0_k + Φ_k f0_k(1−f0_k)/kT.

To first order in Φ this gives

f_k/(1−f_k) = [f0_k/(1−f0_k)] (1 + Φ_k/kT).

The net loss from state k is

out − in = Σ_k' (1−f_k)(1−f_k') [W_kk' f_k/(1−f_k) − W_k'k f_k'/(1−f_k')].

Since f0/(1−f0) = exp[−(ε−μ)/kT], detailed balance makes the bracket vanish in equilibrium. The factors in front may therefore be taken at equilibrium, which leaves

(PΦ)_k = (1/kT) Σ_k' K_kk'(Φ_k−Φ_k'), K_kk' = f0_k(1−f0_k')W_kk' = K_k'k.

So P is symmetric. Two independent mechanisms have rates that add, hence operators that add.

In the steady state, (dk/dt)·∇f0 = −PΦ, with ħ dk_x/dt = −eE and ∂f0/∂k_x = ħv_x ∂f0/∂ε. Define

X_k = v_x(−∂f0/∂ε).

The left side is then eE X, so PΦ = −eE X. Setting Φ = −eE φ gives

Pφ = X.

Because f0(1−f0)/kT = −∂f0/∂ε, the current density in a crystal of volume V is

j = −(2e/V) Σ_k v_x (f_k−f0_k) = −(2e/V)<X,Φ> = (2e²/V) E <X,φ>.

The factor 2 counts spin. From here on the common factor 2e²/V is set to one, and

ρ(P) = 1/<X,φ>.

**(b) Show that P is positive semidefinite, and find a minimum principle for ρ(P).**

Averaging <Φ,PΦ> with the same sum after exchange of k and k' gives

<Φ,PΦ> = (1/2kT) Σ_kk' K_kk'(Φ_k−Φ_k')² ≥ 0.

Moreover, <ψ,Pψ> = 0 implies Pψ = 0. For any η and any real t,

0 ≤ <ψ+tη,P(ψ+tη)> = 2t<η,Pψ> + t²<η,Pη>,

and a nonzero linear term would make the right side negative for small t of one sign.

Null vectors exist: a constant Φ changes only the particle number. The equation Pφ = X is solvable if X is orthogonal to all of them. For the constant vector this holds because X is, up to a constant factor, a k-derivative of the periodic function f0, so its integral over the zone is zero. On a mesh symmetric under k → −k the sum is exactly zero if ε(−k) = ε(k); otherwise a mesh error remains, which vanishes as the mesh is refined and is neglected here. I assume it for every other null vector, and X ≠ 0; each mechanism alone then gives a finite conductivity. Adding a null vector to φ leaves <X,φ> unchanged. Also <X,φ> = <φ,Pφ> > 0, since Pφ = X ≠ 0.

Take a trial vector ψ with <X,ψ> ≠ 0, scaled so that <X,ψ> = <X,φ>. With χ = ψ−φ, the cross term vanishes, <χ,Pφ> = <χ,X> = 0, and

<ψ,Pψ> = <φ,Pφ> + <χ,Pχ> ≥ <X,φ>.

Dividing by <X,ψ>² = <X,φ>² removes the dependence on scale:

ρ(P) = min over ψ of <ψ,Pψ>/<X,ψ>².

The minimum is reached when Pχ = 0, that is, when ψ is proportional to a solution. Physically, the collisions settle into the least dissipation that a given current allows.

**(c) Let P1 and P2 satisfy these conditions. Compare ρ12 = ρ(P1+P2) with ρ1+ρ2, and find the difference.**

First, the joint equation is solvable. If (P1+P2)ν = 0, then <ν,P1ν> + <ν,P2ν> = 0. Both terms are nonnegative, so both vanish and P1ν = 0. Hence <X,ν> = <P1φ1,ν> = <φ1,P1ν> = 0, as needed.

Scale all solutions to unit current:

u = φ12/<X,φ12>, u_i = φ_i/<X,φ_i>, so that P_i u_i = ρ_i X and <u_i,P_i u_i> = ρ_i.

Let δ_i = u−u_i. Then <X,δ_i> = 1−1 = 0, and

<u,P_i u> = ρ_i + 2ρ_i<X,δ_i> + <δ_i,P_iδ_i> = ρ_i + <δ_i,P_iδ_i>.

Summing over i, with ρ12 = <u,(P1+P2)u>, gives

ρ12 − ρ1 − ρ2 = <δ1,P1δ1> + <δ2,P2δ2> ≥ 0.

Resistivities are superadditive. Each mechanism alone lets the distribution settle into its own best shape; together they must share one shape, and the excess is the dissipation caused by this compromise.

**(d) When do the resistivities add without excess?**

If the excess is zero, both nonnegative terms vanish, so P_iδ_i = 0 and P_i u = ρ_i X. Thus u/ρ1 solves the first equation and u/ρ2 the second: the separate solutions can be chosen proportional. "Can be chosen" refers to the free null vectors.

Conversely, let φ1 = cφ2. Since <X,φ1> and <X,φ2> are both positive, c > 0. Then P1φ1 = X and P2φ1 = cX, so

φ12 = φ1/(1+c), ρ12 = (1+c)ρ1.

Also ρ2 = 1/<X,φ2> = c/<X,φ1> = cρ1. Therefore ρ12 = ρ1+ρ2.

Equality thus requires proportional solutions, a weaker demand than proportional operators. Near equality, for positive definite operators, the δ_i are of first order in a small change of P2, so the excess is of second order.

**(e) Verify these results on matrices.**

Take X = (1,1) and

A = [[2,1],[1,2]], B = [[1,0],[0,3]], C = [[3,−1],[−1,3]].

The solutions are φ_A = (1/3,1/3), φ_B = (1,1/3) and φ_C = (1/2,1/2). Hence ρ_A = 1.5, ρ_B = 0.75 and ρ_C = 1.

For A+B = [[3,1],[1,5]] the solution is (2/7,1/7), so ρ = 7/3 = 2.3333, against a sum of 2.25. The unit-current vectors are u = (2/3,1/3), u_A = (1/2,1/2) and u_B = (3/4,1/4). Thus δ_A = (1/6,−1/6) and δ_B = (−1/12,1/12), and

<δ_A,Aδ_A> + <δ_B,Bδ_B> = 1/18 + 1/36 = 0.0833,

which is the excess. For A+C, five times the unit matrix, ρ = 2.5 = 1.5+1. A and C are not proportional, but their solutions are.

Random matrices test the general statement. In 1000 pairs of positive definite 8×8 matrices GGᵀ, with Gaussian 8×16 matrices G and Gaussian X, the ratio ρ12/(ρ1+ρ2) ran from 1.026 to 2.97, with median 1.38. In 1000 pairs of number-conserving operators, built from random symmetric K as in (a) with the mean of X removed, it ran from 1.013 to 1.88. In both sets the two sides of the excess formula differed by less than 10⁻¹⁴ of ρ12.

Random pairs do not land on equality, so such a case must be built. With Q the projector orthogonal to φ1 and R random positive definite, choose

P2 = 0.7 XXᵀ/<X,φ1> + QRQ.

Then P2φ1 = 0.7X. The excess was 2×10⁻¹⁵ of the sum ρ1+ρ2, zero within rounding, although the normalized matrix product Tr(P1P2)/(‖P1‖‖P2‖), which is 1 for proportional operators, was 0.66. Doubling a small perturbation of P2 multiplied the excess by 4.007, as second order requires.

**(f) Is the excess bounded? Does the result survive for tensors and in a magnetic field?**

There is no upper bound on the ratio. Let two channels have rates (1,r) under one mechanism and (r,1) under the other, with X = (1,1). Separately ρ1 = ρ2 = r/(r+1), because one channel always stays open. Together both rates are 1+r, so ρ12 = (1+r)/2 and

ρ12/(ρ1+ρ2) = (1+r)²/(4r).

This is 3.0 for r = 10 and 25.5 for r = 100, and it grows without limit.

For an anisotropic crystal, 1/σ_xx differs in general from (σ⁻¹)_xx. Let X_a belong to direction a, let Pφ_a = X_a, and let σ_ab = <X_a,φ_b> be invertible. For a prescribed current vector J put F = σ⁻¹J and φ = Σ_a F_aφ_a. Then <X_a,φ> = J_a and

<φ,Pφ> = Σ_a F_a<X_a,φ> = J·σ⁻¹J.

Any other ψ with the same current differs by χ with <X_a,χ> = 0, so again the cross term vanishes and <ψ,Pψ> ≥ J·σ⁻¹J. Using the joint solution as trial vector for each mechanism gives

J·(ρ12−ρ1−ρ2)J ≥ 0 for every J, with ρ = σ⁻¹ now a matrix.

In 500 random pairs with two directions, the lowest eigenvalue of this difference was positive, at least 0.0019 of the trace of ρ12.

A magnetic field adds an antisymmetric part to the operator, and the proof fails because the cross terms no longer cancel. The inequality can fail too. Take two equal carrier groups with scattering rate ν, turning in opposite senses at frequency ω. Their Hall conductivities cancel, and

σ_xx = 2ν/(ν²+ω²), ρ_xx = (ν²+ω²)/(2ν).

For ω = 1 and two mechanisms of rate 1 each, the separate values are 1 and 1, while the joint value at ν = 2 is 1.25, less than their sum. At ω = 0 the joint value is 1 = 0.5+0.5.

**(g) Apply the result to n-type silicon with 10¹⁷ donors per cm³ at 300 K.**

Use one isotropic parabolic band of mass m = 0.258 m_e, elastic scattering, Boltzmann statistics and one electron per donor. On a function v_x g(E), with E now the electron energy, an elastic isotropic mechanism acts as

P(v_x g) = (−∂f0/∂E) v_x g/τ(E), 1/τ = Σ_k' W_kk'(1−cosθ),

since the part of v' perpendicular to v averages out. Hence φ = v_xτ(E). Here v_x² contributes a factor E and the density of states √E, so

mobility = e<τ>/m, <τ> = ∫E^(3/2) e^(−E/kT) τ dE / ∫E^(3/2) e^(−E/kT) dE.

The prefactor follows from constant τ: integration by parts turns (2/V)Σ v_x²(−∂f0/∂E) into n/m.

For acoustic phonons with an energy-independent squared matrix element, the rate follows the density of final states, so τ_ph = τ0(kT/E)^(1/2). A rough lattice mobility of 1400 cm²/Vs fixes τ0 = 0.273 ps.

For N ionized donors per volume, screened over a length L with L² = εkT/(e²n), the golden rule with s = 1−cosθ and q² = 2k²s gives

1/τ_im = N(2π/ħ)[mk/(2π²ħ²)] (1/2)∫₀² s ds (e²/ε)²/(2k²s+1/L²)².

With b = 4k²L² the integral is elementary, and ħk = (2mE)^(1/2) leads to the Brooks–Herring rate

1/τ_im = N e⁴[ln(1+b) − b/(1+b)] / [16π(2m)^(1/2) ε² E^(3/2)].

Here L = 12.9 nm, with the relative permittivity of the model set to 11.7. From E = kT to 4kT, τ_im rises from 0.40 to 2.32 ps, while τ_ph falls from 0.27 to 0.14 ps. The solutions are far from proportional, so an excess must appear.

The separate mobilities are 1400 and 9270 cm²/Vs. At fixed carrier density and screening, the resistivities 1/(ne × mobility) are

ρ_ph + ρ_im = 0.0446 + 0.0067 = 0.0513 Ω cm,
ρ12 = 0.0632 Ω cm.

The excess is 0.0119 Ω cm, or 23% of the sum. It is larger than the separate impurity resistivity itself. The joint mobility is 988 cm²/Vs, where adding resistivities predicts 1216. With impurities alone, fast electrons would carry much of the current; phonons scatter those electrons most strongly and push the current toward slower ones, which impurities scatter more. This is the impurity term of the excess formula in (c), 58% of the excess. The phonon term, 42%, arises the other way round: impurities push the current away from the slow electrons that phonons alone would favour.

**(h) How far can this example be trusted for real silicon?**

The lattice mobility is typical of pure silicon at room temperature. Measured mobilities at this doping are roughly 700 to 800 cm²/Vs, below the model's 988, so the model is not a quantitative prediction.

The excess depends strongly on the phonon law. A steeper law τ_ph ∝ 1/E, at the same lattice mobility, raises it from 23% to 50%. This is a test of sensitivity, not a model of the inelastic intervalley scattering that real silicon also has, whose effect on the excess is not computed here. The Born parameter e²/(4πεħv) is 0.58 at 3kT, which is not small; halving or doubling the impurity rate gives 16% or 30%. Replacing the mass throughout by the density-of-states mass, 0.321 m_e, gives 25%. This change does not cover the different masses along and across each valley, which also make impurity scattering depend on direction; a lowest-order estimate of that effect gives about 26%. With 10¹⁶ donors per cm³ the excess is 8.5%. At 400 K, with the lattice mobility scaled as T^(−3/2), the law of the acoustic model, it is 16%; in real silicon the lattice mobility falls faster, roughly as T^(−2.4), which gives 14%.

Electron–electron scattering needs separate thought. In a single parabolic band it conserves total momentum, so φ ∝ v_x is a null vector and this mechanism alone has zero resistivity. It lies outside the conditions of (b), yet it can raise the total by reshaping φ. Using v_x as trial vector bounds the effect: within this model the joint mobility stays between 953 and 988 cm²/Vs. If such scattering is strong and is included in both separate resistivities as well, all solutions approach v_x and the excess tends to zero. The 23% therefore refers to separate resistivities computed without it.

Boltzmann statistics and full ionization of the donors are milder assumptions here. With all six conduction-band valleys of silicon counted, the ratio of carrier density to effective density of states is 0.4%, so Boltzmann statistics suffice, and about 96% of donors are ionized if only the ground level, at a depth of roughly 45 meV, is counted. Including the higher 1s levels of a donor such as phosphorus, near 33 meV, lowers this to about 87% and the excess to about 22%. The drift velocity reaches the speed of sound, roughly 9 km/s, near 0.9 kV/cm; taking this as a rough scale for carrier heating, the linear result belongs to fields well below it. The two masses used, 0.258 and 0.321 m_e, are the harmonic and the geometric mean of the rough valley masses 0.92, 0.19 and 0.19 m_e.

Table of computed values

```
linearization, largest error: 4.1e-11
minimized quotient / rho - 1, magnitude: 4.9e-15
2x2 A: phi = (0.3333, 0.3333), rho = 1.5000
2x2 B: phi = (1.0000, 0.3333), rho = 0.7500
2x2 C: phi = (0.5000, 0.5000), rho = 1.0000
2x2 A+B: phi = (0.2857, 0.1429), rho = 2.3333
2x2 A+C: phi = (0.2000, 0.2000), rho = 2.5000
2x2 excess A,B: 0.08333 = 0.05556 + 0.02778
2x2 excess A,C, magnitude: 6.7e-16
positive definite, 1000 pairs of size 8: rho12/(rho1+rho2) min 1.0263, median 1.3765, max 2.9727
  excess formula, largest relative error: 4.5e-15
number conserving, 1000 pairs of size 8: rho12/(rho1+rho2) min 1.0134, median 1.1298, max 1.8807
  excess formula, largest relative error: 5.6e-15
equality case: operator cosine 0.656, relative excess 2.1e-15
perturbation doubled: excess grows by factor 4.007
tensor form, 500 pairs: lowest eigenvalue of excess / trace = 1.93e-03
two channels, rates (1,10) and (10,1): ratio = 3.025
two channels, rates (1,100) and (100,1): ratio = 25.503
no magnetic field: joint 1.000, sum 1.000
magnetic field on: joint 1.250, sum 2.000
silicon inputs: eps_r 11.7, masses 0.92, 0.19 m_e, lattice mobility 1400 cm2/Vs
conductivity mass 0.2583 m_e, density-of-states mass 0.3214 m_e
screening length 12.93 nm; impurity rate at kT: matrix 2.5254, formula 2.5254 1/ps
times at E = 1 kT: phonon 0.2733 ps, impurity 0.3960 ps
times at E = 4 kT: phonon 0.1367 ps, impurity 2.3236 ps
joint mobility, grid against quadrature, relative difference: 6.1e-15
mobility, cm2/Vs: phonon 1400.0, impurity 9266.5, joint 988.1, added resistivities 1216.2
resistivity, ohm cm: phonon 0.04458, impurity 0.00674, sum 0.05132, joint 0.06317
excess, ohm cm: 0.01185 = phonon part 0.00501 + impurity part 0.00684
relative excess: 23.09 %
mesh 120 -> 240 nodes shifts it by 0.0e+00 %
relative excess with donors 1e16 cm-3: 8.54 %
relative excess with density-of-states mass: 24.95 %
relative excess with phonon time ~ 1/E: 50.48 %
relative excess with impurity rate halved: 16.27 %
relative excess with impurity rate doubled: 29.90 %
relative excess with temperature 400 K: 16.28 %
joint mobility with electron-electron rate 10 1/ps: 972.7, strong limit: 952.8 cm2/Vs
degeneracy n/Nc: 0.36 %; ionized donors: 96.2 %
Born parameter e^2/(4 pi eps hbar v) at 3 kT: 0.58
field where drift reaches sound speed: 0.91 kV/cm
```
